# Binder-Cumulant Crossings and Their Drift for Coupled Double Wells in Two Dimensions: a numerical check

```python
"""Ordering temperature of a square lattice of coupled quartic double wells.

Result under test: Binder cumulants U_L = 1 - <M^4>/(3 <M^2>^2) of sizes L and
2L cross at temperatures that converge to the continuous ordering temperature,
with an asymptotic drift L**(-11/4) in the two-dimensional Ising class.

Energy: sum W (s^2-1)^2 + (J/2) sum_bonds (s_i-s_j)^2, with s = u/u0.
theta = k_B T / J;  M = sum of s;  width = L;  depth = W/J.
Small lattices use transfer matrices, larger ones Monte Carlo sampling.
"""
from math import comb
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import LinearOperator, eigsh

WELL_EV, COUPLING_EV = 0.09, 0.045      # illustrative energies per cell, not derived for a material
CELL_NM, SHIFT_NM = 0.5, 0.05           # rough cell edge and well displacement
POLARIZATION = 40.0                     # rough, in uC/cm2
depth = WELL_EV / COUPLING_EV
kelvin = COUPLING_EV * const.e / const.k   # theta -> kelvin
rng = np.random.default_rng(20240611)


def cumulant(moments):
    """Binder cumulant from unnormalized moments of order 0, 2, 4."""
    return 1 - moments[2] * moments[0] / (3 * moments[1] ** 2)


def gauss_rule(theta, stiffness, count):
    """Gauss nodes for exp(-[depth (s^2-1)^2 + stiffness s^2]/theta)."""
    x = np.linspace(-3.5, 3.5, 701)
    w = np.exp(-(depth * (x**2 - 1) ** 2 + stiffness * x**2) / theta)
    w /= w.sum()
    previous, current, b, offdiag = np.zeros_like(x), np.ones_like(x), 0.0, []
    for _ in range(count - 1):
        new = x * current - b * previous
        b = np.sqrt(np.sum(w * new**2))
        previous, current = current, new / b
        offdiag.append(b)
    nodes, vectors = np.linalg.eigh(np.diag(offdiag, 1) + np.diag(offdiag, -1))
    return nodes, vectors[0] ** 2


def row_states(nodes, weights, coupling, width):
    """Magnetization and Boltzmann weight of every state of a periodic row."""
    index = np.indices((len(nodes),) * width).reshape(width, -1)
    s = nodes[index]
    bonds = np.sum(s * np.roll(s, -1, axis=0), axis=0)
    return s.sum(axis=0), np.prod(weights[index], axis=0) * np.exp(coupling * bonds)


def apply_kernel(block, kernel, width):
    """Multiply the right index of block by the product kernel of a row."""
    parts = width
    if width % 2 == 0:
        kernel, parts = np.kron(kernel, kernel), width // 2
    result = block.reshape((block.shape[0],) + (kernel.shape[0],) * parts)
    for _ in range(parts):
        result = np.tensordot(result, kernel, axes=(1, 0))
    return result.reshape(block.shape)


def torus(nodes, weights, coupling, width):
    """Cumulant and <M^2>/L^4 of the periodic L x L lattice, without sampling."""
    m, d = row_states(nodes, weights, coupling, width)
    kernel = np.exp(coupling * np.outer(nodes, nodes))
    full = apply_kernel(np.eye(len(m)), kernel, width)
    blocks = {1: [(d * m**p)[:, None] * full for p in range(5)]}
    for rows in range(2, width - width // 2 + 1):
        old = blocks[rows - 1]
        blocks[rows] = [
            apply_kernel(sum(comb(p, j) * old[j] * (d * m ** (p - j))
                             for j in range(p + 1)), kernel, width)
            for p in range(5)]
    first, second = blocks[width // 2], blocks[width - width // 2]
    moments = [sum(comb(p, j) * np.sum(first[j] * second[p - j].T)
                   for j in range(p + 1)) for p in (0, 2, 4)]
    return cumulant(moments), moments[1] / moments[0] / width**4


def well_torus(theta, width, count=6):
    nodes, weights = gauss_rule(theta, 2.0, count)
    return torus(nodes, weights, 1 / theta, width)


def ising_torus(theta, width):
    return torus(np.array([-1.0, 1.0]), np.array([0.5, 0.5]), 1 / theta, width)[0]


def scaled_gap(theta, width, ratio):
    """L ln(lambda0/lambda1) of an infinite strip; ratio = J_between/J_in_row."""
    nodes, weights = gauss_rule(theta, 1 + ratio, 6)
    m, d = row_states(nodes, weights, 1 / theta, width)
    root = np.sqrt(d)
    kernel = np.exp(ratio / theta * np.outer(nodes, nodes))

    def multiply(v):
        return root * apply_kernel((root * v.ravel())[None, :], kernel, width)[0]

    operator = LinearOperator((len(d), len(d)), matvec=multiply, dtype=float)
    values = np.sort(eigsh(operator, k=2, which="LA", v0=root * (1 + 0.3 * m),
                           tol=1e-9, return_eigenvectors=False))
    return width * np.log(values[1] / values[0])


def strip_crossing(ratio, low, high):
    return brentq(lambda t: scaled_gap(t, 6, ratio) - scaled_gap(t, 5, ratio),
                  low, high, xtol=1e-5)


def simulate(width, theta, replicas, burn, kept):
    """Metropolis amplitude moves and cluster sign moves on many replicas."""
    size = width**2
    site = np.arange(size).reshape(width, width)
    right, left, up, down = (np.roll(site, shift, axis).ravel() for shift, axis
                             in ((-1, 1), (1, 1), (-1, 0), (1, 0)))
    colour = np.add.outer(np.arange(width), np.arange(width)).ravel() % 2
    halves = [np.flatnonzero(colour == c) for c in (0, 1)]
    node = np.arange(size * replicas, dtype=np.int32).reshape(size, replicas)
    target = np.stack((node[right], node[up]), axis=-1)
    pointer = np.zeros(size * replicas + 1, dtype=np.int32)
    s = np.ones((size, replicas))
    magnetization, energy = np.empty((2, kept, replicas))

    def onsite(x):
        square = x * x
        return square * (depth * square - 2 * depth + 2)

    for cycle in range(burn + kept):
        for chosen in halves:
            field = (s[right[chosen]] + s[left[chosen]]
                     + s[up[chosen]] + s[down[chosen]])
            old = s[chosen]
            new = old + 1.6 * (rng.random(old.shape) - 0.5)
            cost = onsite(new) - onsite(old) - field * (new - old)
            accept = rng.random(old.shape) < np.exp(np.minimum(0, -cost / theta))
            s[chosen] = np.where(accept, new, old)
        pair = np.stack((s * s[right], s * s[up]), axis=-1)
        active = rng.random(pair.shape) > np.exp(-2 * pair / theta)
        degree = active[..., 0].astype(np.int32) + active[..., 1]
        pointer[1:] = np.cumsum(degree.ravel())
        ends = target[active]
        graph = csr_matrix((np.ones(len(ends)), ends, pointer.copy()),
                           shape=(size * replicas, size * replicas))
        clusters, label = connected_components(graph, directed=False)
        signs = 2.0 * rng.integers(0, 2, clusters) - 1
        s *= signs[label].reshape(s.shape)
        if cycle >= burn:
            magnetization[cycle - burn] = s.mean(axis=0)
            energy[cycle - burn] = (onsite(s) - s * (s[right] + s[up])).sum(axis=0)
    return theta, magnetization, energy


def sampled(data, theta):
    """Reweighted cumulant and its jackknife error over replicas."""
    run_theta, m, energy = data
    weight = np.exp(-(1 / theta - 1 / run_theta) * (energy - energy.mean()))
    sums = np.array([(weight * m**p).sum(axis=0) for p in (0, 2, 4)])
    total = sums.sum(axis=1)
    leave_one = cumulant(total[:, None] - sums)
    return cumulant(total), np.sqrt((m.shape[1] - 1) * leave_one.var())


def crossing(small, large, guess, span):
    """Crossing temperature and error for two functions theta -> (U, error)."""
    def gap(t):
        return small(t)[0] - large(t)[0]
    t = brentq(gap, guess * (1 - span), guess * (1 + span), xtol=1e-6)
    step = 0.004 * t
    slope = (gap(t + step) - gap(t - step)) / (2 * step)
    return t, np.hypot(small(t)[1], large(t)[1]) / abs(slope)


# Direct four-site integral against the transfer-matrix trace.
grid = np.linspace(-2.6, 2.6, 27)
a, b, c, d = np.meshgrid(grid, grid, grid, grid, indexing="ij", sparse=True)
test_theta = 1.3
hamiltonian = (depth * sum((x**2 - 1) ** 2 for x in (a, b, c, d))
               + (a - b) ** 2 + (c - d) ** 2 + (a - c) ** 2 + (b - d) ** 2)
boltzmann = np.exp(-hamiltonian / test_theta)
total_s = a + b + c + d
u2_direct = cumulant([np.sum(boltzmann * total_s**p) for p in (0, 2, 4)])
u2_trace = well_torus(test_theta, 2)[0]
assert abs(u2_direct - u2_trace) < 5e-4

# Drift law for the Ising lattice, whose ordering temperature is known.
ising_tc = 2 / np.log(1 + np.sqrt(2))
ising_cross = [brentq(lambda t: ising_torus(t, n) - ising_torus(t, 2 * n),
                      1.9, 2.6, xtol=1e-8) for n in (2, 3, 4)]
ising_error = np.array(ising_cross) - ising_tc
ising_power = np.log(ising_error[1] / ising_error[2]) / np.log(4 / 3)
factor = (4 / 3) ** 2.75
ising_extrapolated = (factor * ising_cross[2] - ising_cross[1]) / (factor - 1)
assert abs(ising_error[0]) > abs(ising_error[1]) > abs(ising_error[2])
assert 2 < ising_power < 4
assert abs(ising_extrapolated - ising_tc) < 0.5 * abs(ising_error[2])
ising_u4, ising_u8 = ising_torus(ising_tc, 4), ising_torus(ising_tc, 8)
ising_ustar = ising_u8 - (ising_u4 - ising_u8) / (2**1.75 - 1)

# Noise-free double-well cumulant for L = 4 as a smooth function of theta.
u4_curve = Chebyshev.interpolate(
    lambda ts: np.array([well_torus(t, 4)[0] for t in ts]), 5, domain=[1.1, 1.55])
t24 = brentq(lambda t: well_torus(t, 2)[0] - u4_curve(t), 1.1, 1.55, xtol=1e-7)
u4_exact, m2_exact = well_torus(t24, 4)
node_change = abs(well_torus(t24, 4, 5)[0] - u4_exact)
assert abs(u4_curve(t24) - u4_exact) < 1e-3
assert node_change < 3e-3

# Monte Carlo against the transfer matrix, at and away from the run temperature.
data4 = simulate(4, t24, 800, 30, 60)
u4_sampled, u4_error = sampled(data4, t24)
m2_replica = (data4[1] ** 2).mean(axis=0)
m2_error = m2_replica.std(ddof=1) / np.sqrt(len(m2_replica))
assert abs(u4_sampled - u4_exact) < 5 * u4_error
assert abs(m2_replica.mean() - m2_exact) < 5 * m2_error
shifted, shifted_error = sampled(data4, 1.04 * t24)
assert abs(shifted - u4_curve(1.04 * t24)) < 5 * shifted_error + 5e-4

# Successive crossings; each one sets the run temperature of the next size.
data8 = simulate(8, t24, 300, 40, 200)
t48, e48 = crossing(lambda t: (u4_curve(t), 0.0),
                    lambda t: sampled(data8, t), t24, 0.10)
data16 = simulate(16, t48, 100, 50, 300)
t816, e816 = crossing(lambda t: sampled(data8, t),
                      lambda t: sampled(data16, t), t48, 0.05)
data32 = simulate(32, t816, 40, 60, 340)
t1632, e1632 = crossing(lambda t: sampled(data16, t),
                        lambda t: sampled(data32, t), t816, 0.025)
last_change = t1632 - t816
change_error = e816 + e1632             # the shared size makes errors add
assert abs(last_change) < 5 * change_error + 0.5 * abs(t816 - t48)
remaining = last_change / (2**2.75 - 1)
tc_extrapolated = t1632 + remaining
tc_error = np.hypot(e1632 * (1 + 1 / (2**2.75 - 1)), e816 / (2**2.75 - 1))
u_cross, u16_error = sampled(data16, t1632)
u_cross_error = np.hypot(2 * u16_error, sampled(data32, t1632)[1])
assert abs(u_cross - ising_ustar) < 5 * u_cross_error + 0.005

# Independent location from correlation lengths of infinite strips.
t_strip = strip_crossing(1.0, 1.1, 1.55)
assert abs(t_strip - t1632) < 0.01 * t1632 + 5 * e1632
t_uneven = strip_crossing(0.5, 0.75, 1.3)

# Quantum correction for one cell: four oxygen atoms moving together.
mass = 4 * 16 * const.atomic_mass
kinetic = const.hbar**2 / (2 * mass * (SHIFT_NM * 1e-9) ** 2) / const.e
x = np.linspace(-3, 3, 481)
spacing = x[1] - x[0]
potential = WELL_EV * (x**2 - 1) ** 2 + 2 * COUPLING_EV * x**2
hop = np.full(len(x) - 1, -kinetic / spacing**2)
levels, states = np.linalg.eigh(np.diag(potential + 2 * kinetic / spacing**2)
                                + np.diag(hop, 1) + np.diag(hop, -1))
thermal_ev = t1632 * COUPLING_EV
occupation = np.exp(-(levels - levels[0]) / thermal_ev)
quantum_s2 = occupation @ (states.T**2 @ x**2) / occupation.sum()
classical_weight = np.exp(-potential / thermal_ev)
classical_s2 = np.sum(classical_weight * x**2) / classical_weight.sum()

# Depolarizing field with imperfect electrodes, short circuited.
screen_nm, background = 0.01, 25.0      # rough screening length and permittivity
p_si = POLARIZATION * 1e-2
field_film, field_screen = np.linalg.solve(
    np.array([[CELL_NM, 2 * screen_nm], [background, -1.0]]),
    np.array([0.0, -p_si / const.epsilon_0]))
depolar_ev = 0.5 * p_si * abs(field_film) * (CELL_NM * 1e-9) ** 3 / const.e

print(f"Well depth W: {WELL_EV:.3f} eV; coupling J: {COUPLING_EV:.3f} eV")
print(f"Cell edge: {CELL_NM:.2f} nm; well displacement u0: {SHIFT_NM:.3f} nm")
print(f"Ratio W/J: {depth:.2f}; kelvin per unit theta: {kelvin:.2f} K")
print(f"2x2 cumulant at theta={test_theta}: direct {u2_direct:.6f}, trace {u2_trace:.6f}")
print(f"Ising ordering temperature, known: {ising_tc:.6f} J/k_B")
for n, value in zip((2, 3, 4), ising_cross):
    print(f"Ising crossing ({n},{2*n}): {value:.6f} J/k_B")
print(f"Ising effective drift exponent, last two: {ising_power:.3f}")
print(f"Ising crossing extrapolated with 11/4: {ising_extrapolated:.6f} J/k_B")
print(f"Ising cumulant at its T_c: L=4 {ising_u4:.5f}, L=8 {ising_u8:.5f}")
print(f"Ising cumulant extrapolated with 7/4: {ising_ustar:.5f}")
print(f"4x4 cumulant: transfer {u4_exact:.5f}, sampled {u4_sampled:.5f} +- {u4_error:.5f}")
print(f"4x4 <M^2>/L^4: transfer {m2_exact:.5f}, "
      f"sampled {m2_replica.mean():.5f} +- {m2_error:.5f}")
print(f"4x4 cumulant change, 5 to 6 Gauss nodes: {node_change:.1e}")
print(f"4x4 at 1.04 of run T: transfer {u4_curve(1.04*t24):.5f}, "
      f"reweighted {shifted:.5f} +- {shifted_error:.5f}")
for name, data in (("8", data8), ("16", data16), ("32", data32)):
    value, error = sampled(data, t1632)
    print(f"Double-well cumulant at last crossing, L={name}: {value:.4f} +- {error:.4f}")
    print(f"  run temperature {data[0]*kelvin:.2f} K; configurations {data[1].size}")
print(f"Double-well crossing (2,4): {t24*kelvin:.2f} K, no sampling noise")
for name, value, error in (("(4,8)", t48, e48), ("(8,16)", t816, e816),
                           ("(16,32)", t1632, e1632)):
    print(f"Double-well crossing {name}: {value*kelvin:.2f} +- {error*kelvin:.2f} K")
print(f"Last change of crossing: {last_change*kelvin:.2f} +- {change_error*kelvin:.2f} K")
print(f"Estimated remaining drift: {remaining*kelvin:.2f} K")
print(f"T_c extrapolated: {tc_extrapolated*kelvin:.2f} +- {tc_error*kelvin:.2f} K")
print(f"T_c extrapolated, theta: {tc_extrapolated:.4f} +- {tc_error:.4f}")
print(f"k_B T_c extrapolated: {tc_extrapolated*COUPLING_EV:.5f} eV")
print(f"Strip crossing, widths 5 and 6: {t_strip*kelvin:.2f} K")
print(f"Strip crossing, one coupling halved: {t_uneven*kelvin:.2f} K")
print(f"Single-site <s^2>: classical {classical_s2:.5f}, quantum {quantum_s2:.5f}")
print(f"Relative quantum change of <s^2>: {100*(quantum_s2/classical_s2-1):.3f} %")
print(f"Polarization: {POLARIZATION:.0f} uC/cm2; screening length: {screen_nm:.3f} nm")
print(f"Background permittivity: {background:.0f}")
print(f"Depolarizing field: {abs(field_film)*1e-8:.2f} MV/cm")
print(f"Depolarizing energy per cell: {depolar_ev:.3f} eV; over J: {depolar_ev/COUPLING_EV:.2f}")
print(f"Use temperature 358 K over T_c: {358/(tc_extrapolated*kelvin):.3f}")
print("checks complete")
```

It prints:

```
Well depth W: 0.090 eV; coupling J: 0.045 eV
Cell edge: 0.50 nm; well displacement u0: 0.050 nm
Ratio W/J: 2.00; kelvin per unit theta: 522.20 K
2x2 cumulant at theta=1.3: direct 0.553491, trace 0.553584
Ising ordering temperature, known: 2.269185 J/k_B
Ising crossing (2,4): 2.098693 J/k_B
Ising crossing (3,6): 2.204799 J/k_B
Ising crossing (4,8): 2.235747 J/k_B
Ising effective drift exponent, last two: 2.277
Ising crossing extrapolated with 11/4: 2.261411 J/k_B
Ising cumulant at its T_c: L=4 0.61720, L=8 0.61305
Ising cumulant extrapolated with 7/4: 0.61129
4x4 cumulant: transfer 0.52422, sampled 0.52638 +- 0.00244
4x4 <M^2>/L^4: transfer 0.41960, sampled 0.42669 +- 0.00394
4x4 cumulant change, 5 to 6 Gauss nodes: 9.0e-05
4x4 at 1.04 of run T: transfer 0.49944, reweighted 0.50174 +- 0.00284
Double-well cumulant at last crossing, L=8: 0.5983 +- 0.0013
  run temperature 760.46 K; configurations 60000
Double-well cumulant at last crossing, L=16: 0.6070 +- 0.0018
  run temperature 701.29 K; configurations 30000
Double-well cumulant at last crossing, L=32: 0.6070 +- 0.0029
  run temperature 686.95 K; configurations 13600
Double-well crossing (2,4): 760.46 K, no sampling noise
Double-well crossing (4,8): 701.29 +- 2.17 K
Double-well crossing (8,16): 686.95 +- 2.15 K
Double-well crossing (16,32): 678.89 +- 1.50 K
Last change of crossing: -8.06 +- 3.65 K
Estimated remaining drift: -1.41 K
T_c extrapolated: 677.48 +- 1.80 K
T_c extrapolated, theta: 1.2974 +- 0.0034
k_B T_c extrapolated: 0.05838 eV
Strip crossing, widths 5 and 6: 678.85 K
Strip crossing, one coupling halved: 541.20 K
Single-site <s^2>: classical 0.46945, quantum 0.46922
Relative quantum change of <s^2>: -0.049 %
Polarization: 40 uC/cm2; screening length: 0.010 nm
Background permittivity: 25
Depolarizing field: 9.04 MV/cm
Depolarizing energy per cell: 0.141 eV; over J: 3.13
Use temperature 358 K over T_c: 0.528
checks complete
```
